# Photoemission from Cu(001): mapping three-dimensional k and recognizing surface states: a numerical check

```python
"""Photoemission mapping (photon energy, angle) -> k for an fcc(001) crystal.

Result under test, with C = hbar^2/2m and energies from the Fermi level:
  Ek = hv - phi + E,  k_par = sqrt(Ek/C) sin(theta),
  k_perp = sqrt((Ek cos(theta)^2 + V0)/C).
At fixed k_par a bulk peak follows E_bulk(k_par, k_perp), while a surface
state stays at one energy and only its intensity depends on hv.
Symbols: phi work function, V0 inner potential from the vacuum level,
a cubic lattice constant, d = a/2 layer spacing, mfp intensity escape depth,
eps0, t, U: site energy, hopping strength and top-layer shift of a model band.
Units: eV and angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

C = const.hbar**2 / (2 * const.m_e) / const.e * 1e20
HBAR_C = const.hbar * const.c / const.e * 1e10
a, phi, V0 = 3.6, 4.6, 13.0
d = a / 2
eps0, t, U = -2.5, 0.5, 1.2
unit_k = 2 * np.pi / a


def map_to_k(kinetic, theta, inner=V0):
    k_par = np.sqrt(kinetic / C) * np.sin(theta)
    k_perp = np.sqrt((kinetic * np.cos(theta)**2 + inner) / C)
    return k_par, k_perp


# --- refraction at the surface: trajectories through a smooth barrier ---
def trajectory(k_par, k_perp, width=0.5):
    """Start inside (z < 0); return the final wave vector and height."""
    def motion(_, s):
        u = np.clip(s[1] / (2 * width), -50, 50)
        force = -V0 / (4 * width * np.cosh(u)**2)
        return [2 * C * s[2], 2 * C * s[3], 0.0, force]
    run = solve_ivp(motion, (0, 3), [0, -15, k_par, k_perp],
                    max_step=0.01, rtol=1e-9, atol=1e-10)
    return run.y[2, -1], run.y[3, -1], run.y[1, -1]


for inside in [(0.0, 3.5), (1.0, 4.3), (2.0, 5.0)]:
    out_par, out_perp, height = trajectory(*inside)
    assert height > 10
    kinetic_out = C * (out_par**2 + out_perp**2)
    theta_out = np.arctan2(out_par, out_perp)
    assert np.allclose(map_to_k(kinetic_out, theta_out), inside, atol=1e-5)
k_escape = np.sqrt(V0 / C)
assert trajectory(0.5, 0.95 * k_escape)[1] < 0
assert trajectory(0.5, 1.05 * k_escape)[1] > 0

# --- parallel momentum: explicit phase sum over one square layer ---
n_side = 8
i1, i2 = np.meshgrid(np.arange(n_side), np.arange(n_side))
site_x, site_y = (i1 + i2) * a / 2, (i1 - i2) * a / 2
for m1 in range(-n_side, n_side + 1):
    for m2 in range(-n_side, n_side + 1):
        h, k = (m1 + m2) / n_side, (m1 - m2) / n_side
        phase = unit_k * (h * site_x + k * site_y)
        strength = abs(np.exp(1j * phase).mean())
        is_integer = h == round(h) and k == round(k)
        allowed = is_integer and round(h + k) % 2 == 0
        assert abs(strength - (1.0 if allowed else 0.0)) < 1e-10


# --- model band on the fcc lattice ---
def layer_terms(kx, ky):
    cx, cy = np.cos(kx * a / 2), np.cos(ky * a / 2)
    return eps0 - 4 * t * cx * cy, -2 * t * (cx + cy)


def bulk_energy(kx, ky, kz):
    centre, coupling = layer_terms(kx, ky)
    return centre + 2 * coupling * np.cos(kz * d)


neighbours = np.array([(i, j, k) for i in (-1, 0, 1) for j in (-1, 0, 1)
                       for k in (-1, 0, 1) if abs(i) + abs(j) + abs(k) == 2])
assert len(neighbours) == 12


def bulk_energy_sum(k_vec):
    return eps0 - t * np.exp(1j * (neighbours * a / 2) @ k_vec).sum().real


rng = np.random.default_rng(3)
for k_vec in rng.uniform(-3, 3, (10, 3)):
    direct = bulk_energy_sum(k_vec)
    assert abs(direct - bulk_energy(*k_vec)) < 1e-10
    shifted = k_vec + np.array([0, 0, 2 * unit_k])
    assert abs(direct - bulk_energy_sum(shifted)) < 1e-10


def slab(k_par, layers):
    """Diagonalize a slab at k_par along [110]; only the top layer is shifted."""
    centre, coupling = layer_terms(k_par / np.sqrt(2), k_par / np.sqrt(2))
    off = np.full(layers - 1, coupling)
    matrix = np.diag(np.full(layers, centre)) + np.diag(off, 1) + np.diag(off, -1)
    matrix[0, 0] += U
    return np.linalg.eigh(matrix)


def surface_formula(k_par):
    centre, coupling = layer_terms(k_par / np.sqrt(2), k_par / np.sqrt(2))
    return centre + U + coupling**2 / U


k_fixed = 1.0
n_layers = 800
centre, coupling = layer_terms(k_fixed / np.sqrt(2), k_fixed / np.sqrt(2))
band_bottom, band_top = centre - 2 * abs(coupling), centre + 2 * abs(coupling)
levels, vectors = slab(k_fixed, n_layers)
i_surf = int(np.argmax(vectors[0]**2))
E_surf = levels[i_surf]
ratio = coupling / U
assert E_surf > band_top and np.sum(levels > band_top) == 1
assert abs(E_surf - surface_formula(k_fixed)) < 1e-9
assert abs(vectors[1, i_surf] / vectors[0, i_surf] - ratio) < 1e-8

# No surface level where the interlayer coupling exceeds the top-layer shift.
k_none = 0.3
c_none, T_none = layer_terms(k_none / np.sqrt(2), k_none / np.sqrt(2))
assert abs(T_none) > abs(U)
assert slab(k_none, 300)[0].max() < c_none + 2 * abs(T_none)

# --- photoemission spectra at fixed k_par ---
# Only interference between layers is kept; the orbital's own emission factor,
# which also varies with photon energy, is left out.
depth = np.arange(n_layers) * d
energy = np.arange(band_bottom - 0.3, E_surf + 0.3, 0.001)
sigma = 0.04


def perp_from_energy(hv, E):
    return np.sqrt((hv - phi + E + V0) / C - k_fixed**2)


def intensities(hv, mfp):
    kz = perp_from_energy(hv, levels)
    wave = np.exp(1j * np.outer(depth, kz) - depth[:, None] / (2 * mfp))
    return abs((vectors * wave).sum(axis=0))**2


def peaks(weights):
    shape = np.exp(-(energy[:, None] - levels)**2 / (2 * sigma**2))
    signal = shape @ weights
    in_bulk = energy < band_top
    in_gap = energy > band_top + 3 * sigma
    return (energy[in_bulk][np.argmax(signal[in_bulk])],
            energy[in_gap][np.argmax(signal[in_gap])])


long_mfp, short_mfp = 100.0, 6.0
photon_energies = [60.0, 68.0, 76.0, 84.0, 92.0]
rows = []
for hv in photon_energies:
    predicted = brentq(lambda E: E - bulk_energy(
        k_fixed / np.sqrt(2), k_fixed / np.sqrt(2), perp_from_energy(hv, E)),
        band_bottom - 0.1, band_top + 0.1)
    bulk_long, surf_long = peaks(intensities(hv, long_mfp))
    weights = intensities(hv, short_mfp)
    bulk_short, surf_short = peaks(weights)
    # Tolerance: finite resolution and escape depth skew a peak slightly.
    assert abs(bulk_long - predicted) < 0.02
    # Tolerance: spacing of the energy grid.
    assert abs(surf_long - E_surf) < 0.002
    assert abs(surf_short - E_surf) < 0.002
    kz_s = perp_from_energy(hv, E_surf)
    formula = (1 - ratio**2) / abs(
        1 - ratio * np.exp(-d / (2 * short_mfp) + 1j * kz_s * d))**2
    assert abs(weights[i_surf] - formula) < 1e-8
    angle = np.degrees(np.arcsin(k_fixed / np.sqrt((hv - phi + E_surf) / C)))
    rows.append((hv, angle, perp_from_energy(hv, predicted), predicted,
                 bulk_long, bulk_short, surf_short, weights[i_surf], kz_s))
bulk_shift = rows[-1][4] - rows[0][4]
assert abs(bulk_shift) > 0.5
surface_intensity = [r[7] for r in rows]
assert max(surface_intensity) > 1.5 * min(surface_intensity)

# Escape-depth blur: intensity halves at an offset 1/(2 mfp) in k_perp.
decay = np.exp(-depth / (2 * short_mfp))
offset = np.exp(1j * depth / (2 * short_mfp))
assert abs(abs((decay * offset).sum())**2 / decay.sum()**2 - 0.5) < 0.01

# --- fixed angle: the surface peak moves because k_par moves ---
hv_a, hv_b = 60.0, 84.0
theta_fixed = np.arcsin(k_fixed / np.sqrt((hv_a - phi + E_surf) / C))
E_b = E_surf
for _ in range(15):
    k_b = map_to_k(hv_b - phi + E_b, theta_fixed)[0]
    E_b = slab(k_b, 120)[0].max()
E_check = brentq(lambda E: E - surface_formula(
    map_to_k(hv_b - phi + E, theta_fixed)[0]), -1.8, -0.8)
assert abs(E_b - E_check) < 1e-7
assert abs(E_b - E_surf) > 0.05

# --- sensitivity to the inner potential ---
Ek_100 = 100.0 - phi
k_perp_100 = map_to_k(Ek_100, 0.0)[1]
slope = (map_to_k(Ek_100, 0.0, V0 + 0.01)[1]
         - map_to_k(Ek_100, 0.0, V0 - 0.01)[1]) / 0.02
assert abs(slope - 1 / (2 * C * k_perp_100)) < 1e-7

print(f"hbar^2/2m = {C:.4f} eV A^2")
print(f"inputs: a = {a} A, phi = {phi} eV, V0 = {V0} eV")
print(f"2pi/a = {unit_k:.4f} 1/A; X-bar at {unit_k / np.sqrt(2):.4f} 1/A")
print(f"smallest escaping k_perp (flat barrier) = {k_escape:.4f} 1/A")
print(f"map at hv = 100 eV, E = 0, Ek = {Ek_100:.1f} eV:")
for degrees in (0, 10, 20, 30):
    kp, kz = map_to_k(Ek_100, np.radians(degrees))
    print(f" theta {degrees:2d} deg: k_par {kp:.4f}, k_perp {kz:.4f} 1/A"
          f" = {kp / unit_k:.3f}, {kz / unit_k:.3f} (2pi/a)")
print("k mapped at normal emission for E = 0 (Cu need not have a state there):")
for n in (2, 3, 4):
    kz = n * unit_k
    hv_n = C * kz**2 - V0 + phi
    assert abs(map_to_k(hv_n - phi, 0.0)[1] - kz) < 1e-10
    name = "Gamma" if n % 2 == 0 else "X"
    print(f" n = {n} ({name}): k_perp {kz:.4f} 1/A, hv {hv_n:.2f} eV")
print(f"dk_perp/dV0 at 100 eV, normal = {slope:.5f} 1/(A eV)")
print(f"photon wave number at 100 eV = {100 / HBAR_C:.4f} 1/A")
print(f"k_perp width for {short_mfp} A escape depth = {1 / short_mfp:.4f} 1/A")
print(f"model: eps0 = {eps0} eV, t = {t} eV, U = {U} eV")
print(f"slab layers = {n_layers}; Gaussian sigma = {sigma} eV")
print(f"fixed k_par = {k_fixed} 1/A along Gamma-bar to X-bar")
print(f"layer energy e = {centre:.4f} eV, coupling T = {coupling:.4f} eV")
print(f"bulk band from {band_bottom:.4f} to {band_top:.4f} eV")
print(f"surface level = {E_surf:.4f} eV, q = T/U = {ratio:.4f}")
print(f"no surface level at k_par = {k_none} 1/A: |T| = {abs(T_none):.4f} eV")
print("angle for surface peak; k_perp and E of bulk crossing:")
for r in rows:
    print(f" hv {r[0]:.0f} eV: theta {r[1]:.2f} deg,"
          f" k_perp {r[2]:.4f} 1/A, E {r[3]:.3f} eV")
print(f"bulk peak (depth {long_mfp:.0f} A), bulk peak (depth {short_mfp:.0f} A),")
print(f" surface peak and layer-interference intensity (depth {short_mfp:.0f} A):")
for r in rows:
    print(f" hv {r[0]:.0f} eV: {r[4]:.3f} eV, {r[5]:.3f} eV,"
          f" {r[6]:.3f} eV, {r[7]:.3f}")
print(f"bulk peak shift, 60 to 92 eV (depth 100 A) = {bulk_shift:.3f} eV")
print(f"fixed angle = {np.degrees(theta_fixed):.2f} deg, hv 60 to 84 eV:")
print(f" k_par {k_fixed:.4f} to {k_b:.4f} 1/A")
print(f" surface level {E_surf:.4f} to {E_b:.4f} eV,"
      f" shift {E_b - E_surf:.4f} eV")
print("OK")
```

Printed output:

```
hbar^2/2m = 3.8100 eV A^2
inputs: a = 3.6 A, phi = 4.6 eV, V0 = 13.0 eV
2pi/a = 1.7453 1/A; X-bar at 1.2341 1/A
smallest escaping k_perp (flat barrier) = 1.8472 1/A
map at hv = 100 eV, E = 0, Ek = 95.4 eV:
 theta  0 deg: k_par 0.0000, k_perp 5.3340 1/A = 0.000, 3.056 (2pi/a)
 theta 10 deg: k_par 0.8689, k_perp 5.2628 1/A = 0.498, 3.015 (2pi/a)
 theta 20 deg: k_par 1.7115, k_perp 5.0520 1/A = 0.981, 2.895 (2pi/a)
 theta 30 deg: k_par 2.5020, k_perp 4.7108 1/A = 1.434, 2.699 (2pi/a)
k mapped at normal emission for E = 0 (Cu need not have a state there):
 n = 2 (Gamma): k_perp 3.4907 1/A, hv 38.02 eV
 n = 3 (X): k_perp 5.2360 1/A, hv 96.05 eV
 n = 4 (Gamma): k_perp 6.9813 1/A, hv 177.29 eV
dk_perp/dV0 at 100 eV, normal = 0.02460 1/(A eV)
photon wave number at 100 eV = 0.0507 1/A
k_perp width for 6.0 A escape depth = 0.1667 1/A
model: eps0 = -2.5 eV, t = 0.5 eV, U = 1.2 eV
slab layers = 800; Gaussian sigma = 0.04 eV
fixed k_par = 1.0 1/A along Gamma-bar to X-bar
layer energy e = -2.6724 eV, coupling T = -0.5872 eV
bulk band from -3.8469 to -1.4980 eV
surface level = -1.1851 eV, q = T/U = -0.4894
no surface level at k_par = 0.3 1/A: |T| = 1.8560 eV
angle for surface peak; k_perp and E of bulk crossing:
 hv 60 eV: theta 15.37 deg, k_perp 4.0084 1/A, E -3.373 eV
 hv 68 eV: theta 14.33 deg, k_perp 4.2783 1/A, E -2.851 eV
 hv 76 eV: theta 13.47 deg, k_perp 4.5325 1/A, E -2.320 eV
 hv 84 eV: theta 12.75 deg, k_perp 4.7704 1/A, E -1.887 eV
 hv 92 eV: theta 12.14 deg, k_perp 4.9930 1/A, E -1.609 eV
bulk peak (depth 100 A), bulk peak (depth 6 A),
 surface peak and layer-interference intensity (depth 6 A):
 hv 60 eV: -3.372 eV, -3.366 eV, -1.185 eV, 0.479
 hv 68 eV: -2.851 eV, -2.840 eV, -1.185 eV, 0.619
 hv 76 eV: -2.320 eV, -2.306 eV, -1.185 eV, 0.866
 hv 84 eV: -1.887 eV, -1.874 eV, -1.185 eV, 1.284
 hv 92 eV: -1.609 eV, -1.608 eV, -1.185 eV, 1.867
bulk peak shift, 60 to 92 eV (depth 100 A) = 1.763 eV
fixed angle = 15.37 deg, hv 60 to 84 eV:
 k_par 1.0000 to 1.2003 1/A
 surface level -1.1851 to -1.2975 eV, shift -0.1125 eV
OK
```
